**Counterion condensation on a charged line: threshold and held fraction**

With ξ = l_B/b, the ratio of Bjerrum length to charge spacing, the Boltzmann integral of one monovalent counterion near a thin charged line diverges at small distance when ξ ≥ 1. For ξ > 1 mutual screening leaves a fraction 1 − 1/ξ of the ions near the line as R/a → ∞, where a is the closest approach and R the cell radius. The program asserts that the logarithmic energy agrees with a direct sum over discrete charges, and that the single-ion probabilities agree with quadrature. It also asserts that the small-distance behaviour on either side of the threshold (ξ = 0.8 and 1.5) survives added salt and finite rod length. A shooting solution of the coupled Gauss and Boltzmann equations is compared with the closed mean-field formulas for three cell sizes. For rough parameters of sodium polystyrene sulfonate in water the output shows ξ = 2.86 and a condensed fraction of 0.65, enclosed within 6.9 nm at 1 mmol/L. A line with ξ = 0.5 keeps almost no ions near it once the cell is wide. The last lines size neglected effects, of which ion crowding, dielectric saturation and ion correlations are not small at contact. The Booth permittivities are evaluated in the field found with the bulk permittivity. With a self-consistent field the same formula gives about 19 at contact instead of 54, and the result depends strongly on the coefficient used in the formula.

## Numerical check

```python
"""Counterion condensation on a charged line.

Result under test: with xi = l_B/b (Bjerrum length / charge spacing), the
Boltzmann integral of one monovalent counterion, int r^(1-2 xi) dr, diverges
at small r when xi >= 1. For xi > 1 mutual screening then leaves a fraction
1 - 1/xi of the ions near the line as R/a -> infinity.
Symbols: a closest approach, R cell radius, s = ln(r/a),
q net enclosed line charge in units e/l_B, g = 2 pi l_B r^2 n (n ion density),
u attraction energy in kT. Lengths are in nm unless stated.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import k0

# Rough inputs: sodium polystyrene sulfonate in water
temperature = 298.15
eps_r = 78.4
b = 0.25
a = 0.7
conc = 1.0e-3            # mol/L of charged units
chain = 1000.0
ion_diameter = 0.7       # hydrated ion
pair_distance = 0.4      # ion to sulfonate charge
dipole_debye = 1.85      # water molecule
refr_index = 1.33

kT = const.k * temperature
l_B = const.e**2 / (4*math.pi*const.epsilon_0*eps_r*kT) * 1e9
xi = l_B / b
per_nm3 = const.N_A * 1e-24      # ions per nm^3 for 1 mol/L
R = math.sqrt(1 / (math.pi * b * conc * per_nm3))
span = math.log(R / a)

# --- Energy of an ion near a row of discrete charges
row = np.arange(-400000, 400001) * b


def row_energy(r, z, positions):
    return -l_B * np.sum(1 / np.sqrt(r*r + (z - positions)**2))


depth_sum = row_energy(R, 0.0, row) - row_energy(a, 0.0, row)
depth = 2 * xi * span
assert abs(depth_sum - depth) < 1e-4
ripple = abs(row_energy(a, b/2, row) - row_energy(a, 0.0, row))
assert ripple < 1e-5


# --- Single-ion probability of lying within r
def single_ion(x, r_over_a, R_over_a):
    if x == 1:
        return math.log(r_over_a) / math.log(R_over_a)
    p = 2 - 2*x
    return (r_over_a**p - 1) / (R_over_a**p - 1)


for x in (0.5, 1.0, 1.5, xi):
    def weight(t, x=x):
        return t * math.exp(-2*x*math.log(t))
    inside = quad(weight, 1, 5, epsabs=1e-12)[0]
    outside = quad(weight, 5, 80, epsabs=1e-12)[0]
    assert abs(inside/(inside+outside) - single_ion(x, 5, 80)) < 1e-7


# --- Salt: screened line potential, r in Debye lengths
def salt_integral(x, cutoff):
    def f(s):
        return math.exp(2*s + 2*x*k0(math.exp(s)))
    edges = np.linspace(math.log(cutoff), math.log(10.0), 12)
    return sum(quad(f, lo, hi)[0] for lo, hi in zip(edges[:-1], edges[1:]))


salt_above = salt_integral(1.5, 1e-7) / salt_integral(1.5, 1e-6)
salt_below = salt_integral(0.8, 1e-13) / salt_integral(0.8, 1e-12)
assert abs(salt_above - 10) < 0.02       # power law cutoff^(2-2x)
assert abs(salt_below - 1) < 1e-3


# --- A bare point charge: the integral diverges whatever the spacing
def point_integral(cutoff):
    return quad(lambda r: r*r*math.exp(1/r), cutoff, 2*cutoff)[0]


assert point_integral(0.01) > 1e10 * point_integral(0.02)


# --- Finite rod in confocal coordinates, eta = (r1 + r2)/chain
def rod_energy(r, z):
    eta = (math.hypot(r, z-chain/2) + math.hypot(r, z+chain/2)) / chain
    return -xi * math.log((eta+1) / (eta-1))


n_charges = round(chain / b)
rod = (np.arange(n_charges) - (n_charges-1)/2) * b
for r, z in ((30.0, 400.0), (200.0, 700.0), (5.0, 0.0)):
    assert abs(row_energy(r, z, rod) - rod_energy(r, z)) < 1e-4


def rod_weight(x, low, high):
    """Ion weight between eta-1 = low and eta-1 = high."""
    def f(t):
        d = math.exp(t)
        return ((1+d)**2 - 1/3) * ((2+d)/d)**x * d
    edges = np.linspace(math.log(low), math.log(high), 12)
    return sum(quad(f, lo, hi)[0] for lo, hi in zip(edges[:-1], edges[1:]))


split = math.sqrt(2) - 1                 # mid-plane radius = chain/2
rod_above = rod_weight(1.5, 1e-12, split) / rod_weight(1.5, 1e-10, split)
rod_below = rod_weight(0.8, 1e-26, split) / rod_weight(0.8, 1e-24, split)
assert abs(rod_above - 10) < 0.01
assert abs(rod_below - 1) < 1e-3
contact_eta = math.sqrt(1 + (2*a/chain)**2) - 1
near_weight = rod_weight(xi, contact_eta, split)
log_release = brentq(
    lambda t: math.log(rod_weight(xi, split, math.exp(t)) / near_weight),
    0.0, 30.0)
release_mm = math.exp(log_release) * chain/2 * 1e-6
assert rod_weight(xi, split, 100*math.exp(log_release)) > 1e5*near_weight
finite_depth = rod_energy(R, 0.0) - rod_energy(a, 0.0)


# --- Many ions: shoot the coupled Gauss and Boltzmann equations
def integrate(log_g_contact, x, end, dense=False):
    def rhs(s, y):
        g = math.exp(min(log_g_contact + 2*s - y[0], 100.0))
        return [2*y[1], -g]

    def neutral(s, y):
        return y[1]
    neutral.terminal = True
    return solve_ivp(rhs, (0, end), [0.0, x], method="DOP853", rtol=1e-10,
                     atol=1e-12, max_step=1.0, events=neutral,
                     dense_output=dense)


def solve_cell(x, length):
    """Contact g and q(s) for a cell that is neutral at s = length."""
    def miss(log_g):
        return integrate(log_g, x, 1.5*length).t[-1] - length
    log_g = brentq(miss, -2*length-20, 7.0, xtol=1e-13, rtol=1e-14)
    sol = integrate(log_g, x, 1.5*length, dense=True)
    return math.exp(log_g), lambda s: float(sol.sol(s)[1])


weak = 0.5
lengths = (span, 20.0, 60.0)
strong_cells = [solve_cell(xi, L) for L in lengths]
weak_cells = [solve_cell(weak, L) for L in lengths]
s10 = math.log(10.0)
strong_held = [1 - q(s10)/xi for _, q in strong_cells]
weak_held = [1 - q(s10)/weak for _, q in weak_cells]

# Below threshold: screening by other ions only weakens the attraction
assert weak_held[0] < single_ion(weak, 10, math.exp(span))
assert abs(weak_held[1]) < 1e-6 and abs(weak_held[2]) < 1e-9
assert abs(weak_cells[2][1](30.0) - weak) < 1e-6

# Above threshold: closed form for every cell size
for L, (g_contact, q) in zip(lengths, strong_cells):
    gam = brentq(lambda y: y*L - math.atan(1/y) - math.atan((xi-1)/y),
                 1e-9, 10.0)
    assert abs(g_contact - (xi-1)**2 - gam**2) < 1e-6
    s_unit = brentq(lambda s: q(s) - 1, 0, 0.999*L)
    assert abs(s_unit - math.atan((xi-1)/gam)/gam) < 1e-3
    if L == span:
        gamma, s_cond = gam, s_unit

# Wide-cell limits: plateau at q = 1 and the profile near the line
q_wide = strong_cells[2][1]
assert abs(q_wide(30.0) - 1) < 0.05
limit_held = 1 - (1 + 1/(s10 + 1/(xi-1)))/xi
assert abs(strong_held[2] - limit_held) < 3e-3
s_half_wide = brentq(lambda s: q_wide(s) - (1+xi)/2, 0, 30)
assert abs(s_half_wide - 1/(xi-1)) < 1e-2

g_contact, q_cell = strong_cells[0]
condensed = 1 - 1/xi
s_half = brentq(lambda s: q_cell(s) - (1+xi)/2, 0, 0.999*span)
n_contact = g_contact / (2*math.pi*l_B*a*a)

# --- Sizes of neglected effects
packing = n_contact * math.pi * ion_diameter**3 / 6
field = 2*xi*kT / (const.e*a*1e-9)       # bare line, V/m
debye = 1e-21 / const.c                  # C m
booth_beta = 5*dipole_debye*debye*(refr_index**2+2) / (2*kT)


def booth(E):
    y = booth_beta * E
    n2 = refr_index**2
    return n2 + (eps_r-n2) * 3/y * (1/math.tanh(y) - 1/y)


assert abs(booth(1e5) - eps_r) < 1e-2
coupling = l_B * xi / a

print(f"temperature = {temperature} K; rel. permittivity = {eps_r}")
print(f"charge spacing b = {b} nm; closest approach a = {a} nm")
print(f"charged units = {conc*1e3:.1f} mmol/L; chain = {chain:.0f} nm")
print(f"thermal energy kT = {kT/const.e:.5f} eV")
print(f"Bjerrum length = {l_B:.4f} nm")
print(f"xi = {xi:.3f}")
print(f"cell radius R = {R:.2f} nm; R/a = {R/a:.2f}")
print(f"ln(R/a) = {span:.3f}; room term 2 ln(R/a) = {2*span:.2f}")
print(f"well depth, formula = {depth:.4f} kT = {depth*kT/const.e:.3f} eV")
print(f"well depth, sum over charges = {depth_sum:.4f} kT")
print("single-ion probability within 2a:")
for ratio in (1e2, 1e4, 1e8):
    p = [single_ion(x, 2, ratio) for x in (weak, 1.0, xi)]
    print(f"  R/a={ratio:.0e}: xi=0.5 {p[0]:.2e}, xi=1 {p[1]:.4f}, "
          f"example {p[2]:.4f}")
print(f"salt, cutoff/10: integral x {salt_above:.3f} (xi=1.5), "
      f"x {salt_below:.5f} (xi=0.8)")
print(f"finite rod, (eta-1) cutoff/100: x {rod_above:.3f} (xi=1.5), "
      f"x {rod_below:.5f} (xi=0.8)")
print("many ions, mean field, fraction within 10a:")
for L, ws, ss in zip(lengths, weak_held, strong_held):
    print(f"  ln(R/a)={L:.2f}: xi=0.5 {max(ws, 0.0):.5f}, example {ss:.4f}")
print(f"  wide-cell limit for example = {limit_held:.4f}")
print(f"spacing for xi=0.5 = {l_B/weak:.3f} nm")
print(f"condensed fraction 1-1/xi = {condensed:.4f}")
print(f"free fraction 1/xi = {1/xi:.4f}")
print(f"gamma in example cell = {gamma:.4f}")
print(f"radius enclosing condensed fraction = {a*math.exp(s_cond):.2f} nm")
print(f"radius enclosing half of it = {a*math.exp(s_half):.3f} nm")
print(f"same half radius, wide-cell limit = {a*math.exp(1/(xi-1)):.3f} nm")
print(f"contact g = {g_contact:.4f}")
print(f"contact concentration = {n_contact/per_nm3:.2f} mol/L")
print("neglected effects:")
print(f"  energy ripple at a, charges on axis = {ripple:.1e} kT")
print(f"  well depth lost, finite chain = {depth-finite_depth:.4f} kT")
print(f"  one ion half released, sphere radius = {release_mm:.2f} mm")
print(f"  hydrated ion diameter = {ion_diameter} nm")
print(f"  contact density x ion volume = {packing:.3f}")
print(f"  bare field (bulk permittivity) at a = {field*1e-8:.2f} MV/cm")
print(f"  Booth permittivity in that bare field, at a = {booth(field):.1f}, "
      f"at 2a = {booth(field/2):.1f}")
print(f"  Booth inputs: dipole {dipole_debye} D, index {refr_index}")
print(f"  coupling parameter l_B xi/a = {coupling:.2f}")
print(f"  ion-pair energy at {pair_distance} nm = "
      f"{l_B/pair_distance:.2f} kT")
print("all assertions hold")
```

It prints:

```
temperature = 298.15 K; rel. permittivity = 78.4
charge spacing b = 0.25 nm; closest approach a = 0.7 nm
charged units = 1.0 mmol/L; chain = 1000 nm
thermal energy kT = 0.02569 eV
Bjerrum length = 0.7149 nm
xi = 2.859
cell radius R = 45.98 nm; R/a = 65.69
ln(R/a) = 4.185; room term 2 ln(R/a) = 8.37
well depth, formula = 23.9334 kT = 0.615 eV
well depth, sum over charges = 23.9334 kT
single-ion probability within 2a:
  R/a=1e+02: xi=0.5 1.01e-02, xi=1 0.1505, example 0.9241
  R/a=1e+04: xi=0.5 1.00e-04, xi=1 0.0753, example 0.9241
  R/a=1e+08: xi=0.5 1.00e-08, xi=1 0.0376, example 0.9241
salt, cutoff/10: integral x 10.000 (xi=1.5), x 1.00000 (xi=0.8)
finite rod, (eta-1) cutoff/100: x 10.000 (xi=1.5), x 1.00001 (xi=0.8)
many ions, mean field, fraction within 10a:
  ln(R/a)=4.18: xi=0.5 0.09897, example 0.6520
  ln(R/a)=20.00: xi=0.5 0.00000, example 0.5342
  ln(R/a)=60.00: xi=0.5 0.00000, example 0.5280
  wide-cell limit for example = 0.5272
spacing for xi=0.5 = 1.430 nm
condensed fraction 1-1/xi = 0.6503
free fraction 1/xi = 0.3497
gamma in example cell = 0.5591
radius enclosing condensed fraction = 6.89 nm
radius enclosing half of it = 1.093 nm
same half radius, wide-cell limit = 1.199 nm
contact g = 3.7703
contact concentration = 2.84 mol/L
neglected effects:
  energy ripple at a, charges on axis = 1.6e-07 kT
  well depth lost, finite chain = 0.0121 kT
  one ion half released, sphere radius = 5.26 mm
  hydrated ion diameter = 0.7 nm
  contact density x ion volume = 0.308
  bare field (bulk permittivity) at a = 2.10 MV/cm
  Booth permittivity in that bare field, at a = 53.6, at 2a = 69.1
  Booth inputs: dipole 1.85 D, index 1.33
  coupling parameter l_B xi/a = 2.92
  ion-pair energy at 0.4 nm = 1.79 kT
all assertions hold
```
